Why the dilute electron gas, not the dense one, is strongly correlated

An approximate calculation of the energy of an electron gas can begin from a simple starting state. One option is the filled Fermi sea, with the Coulomb interaction added as a correction. Another is a set of electrons that avoid one another so strongly that each is nearly localized. The choice between these two depends on whether the interaction is weak or strong at the given density.

A tempting argument runs as follows. Compression brings the electrons closer together, the Coulomb energy grows, and so the dense gas is the strongly interacting one. The first two statements are true. The conclusion fails, as a comparison of two densities shows.

**The system and its units**

Take N electrons in a periodic cube of volume V, with a rigid uniform background that makes the cube neutral. The gas is three-dimensional, unpolarized, non-relativistic and at zero temperature. For bulk quantities N and V go to infinity at fixed density n = N/V. The length rs is the radius of a sphere that holds one electron on average:

4π rs³ n/3 = 1.

Hartree atomic units are used, so rs is in bohr and energies are in hartree (Ha). All energies are per electron unless stated otherwise. T is the kinetic energy and W the Coulomb energy in the true ground state. W includes the background and is negative, so its size is written |W|.

**The counter-example: compression from rs = 10 to rs = 1**

Start with the free gas. Each plane wave occupies a volume (2π)³/V in wavevector space and holds two electrons, one per spin. Filling a sphere of radius kF gives

N = 2 · V/(2π)³ · 4πkF³/3 = V kF³/(3π²).

Hence kF³ = 3π²n = 9π/(4rs³), and

kF = (9π/4)^(1/3)/rs.

The mean of k² over the sphere is ∫k⁴dk/∫k²dk = 3kF²/5, with both integrals from 0 to kF. The free kinetic energy is half of this:

ts = 3kF²/10 = 1.105/rs².

Next, take the Coulomb energy in the same state. Its density is uniform, so the direct repulsion cancels against the background. Antisymmetry leaves the exchange term, which acts between equal spins. The Coulomb matrix element between plane waves k and k′ is 4π/(V|k−k′|²). The factor 1/2 for counting pairs cancels the factor 2 for the two spins:

ex = −(1/N) Σ 4π/(V|k−k′|²), with k and k′ both inside the Fermi sphere.

Group the terms by q = k′−k. For given q, the allowed k lie in the overlap of two spheres of radius kF whose centres are q apart. The overlap consists of two equal caps. With y = q/(2kF), one cap has volume

∫ π(kF²−z²)dz from ykF to kF = πkF³(2/3 − y + y³/3).

Two caps, divided by the sphere volume 4πkF³/3, give the fraction

f(y) = 1 − 3y/2 + y³/2.

The full sphere contains N/2 wavevectors, so each q contributes (N/2)f(y) terms. The sum over q becomes V∫d³q/(2π)³. The missing point q = 0 does not matter in the bulk limit, because 1/q² is integrable in three dimensions. Therefore

ex = −(1/2) ∫ d³q/(2π)³ · (4π/q²) f
= −(1/2) · (4π·4π/8π³) ∫ f dq
= −(2kF/π) ∫ f dy, with y from 0 to 1
= −(2kF/π)(1 − 3/4 + 1/8)
= −3kF/(4π) = −0.458/rs.

The ratio in the free state is

|ex|/ts = (3kF/4π)/(3kF²/10) = 5/(2πkF) = 0.415 rs.

It is 4.15 at rs = 10 and 0.415 at rs = 1. The two energies are equal in size at rs = 2.41.

At rs = 10 the free state is a doubtful guide, since the interaction is not small there. The comparison must also be made in the true ground state. Define the correlation energy ec by

T + W = E = ts + ex + ec.

To split E into T and W, measure lengths in units of rs by writing r = rs x. Two derivatives in the kinetic operator give rs⁻², and every Coulomb term, including those with the background, gives rs⁻¹. The Hamiltonian of all N electrons becomes

H = rs⁻² K + rs⁻¹ U = rs⁻² (K + rs U),

where K and U do not contain rs. In a normalized eigenstate, the change of the state does not contribute to the first derivative of the energy, so only the prefactors are differentiated:

dE/drs = −2T/rs − W/rs.

Multiply by −rs and use W = E − T:

−rs dE/drs = 2T + W = T + E,

T = −E − rs dE/drs = −d(rs E)/drs.

Apply this to each part of E. The part ts ∝ rs⁻² returns ts. The part ex ∝ rs⁻¹ returns zero. Correlation returns

tc = −ec − rs dec/drs.

Because n ∝ rs⁻³, rs d/drs = −3n d/dn. With vc = d(n ec)/dn = ec + n dec/dn, this becomes

tc = −ec + 3(vc − ec) = 3vc − 4ec.

Thus T = ts + tc and W = ex + ec − tc.

For ec, take the Perdew–Wang 1992 parametrization, a fit for the uniform fluid and not an exact result. At rs = 10 it gives ec = −0.01857 Ha and tc = 0.00656 Ha, so

T = 0.01105 + 0.00656 = 0.01761 Ha,
W = −0.04582 − 0.01857 − 0.00656 = −0.07095 Ha,
|W|/T = 4.03.

At rs = 1 it gives ec = −0.0598 Ha and tc = 0.0367 Ha, so

T = 1.1050 + 0.0367 = 1.1417 Ha,
W = −0.4582 − 0.0598 − 0.0367 = −0.5547 Ha,
|W|/T = 0.486.

In electronvolts, the pair (T, W) changes from (0.479, −1.93) to (31.1, −15.1). Compression has made the Coulomb energy 7.8 times larger and the kinetic energy 65 times larger. The interaction has grown in absolute size and become weaker relative to the motion it must disturb.

The correlation energy behaves in the same way. Its size rises from 0.019 to 0.060 Ha, while |ec|/ts falls from 1.68 to 0.054. Weak coupling therefore does not permit ec to be dropped: at rs = 1 the omission would cost 0.060 Ha per electron.

**The correct general statement**

The form H = rs⁻²(K + rs U) shows that rs is the coupling constant. A common factor rs⁻² changes the unit of energy but not the eigenstates. What shapes the state is the number rs multiplying U. For the true ground state of the bulk gas:

(a) At every density, −0.9/rs ≤ W ≤ −0.458/rs and T ≥ 1.105/rs².

(b) As rs → 0, |W|/T vanishes in proportion to rs, within constant factors, and T/ts → 1.

(c) In the dilute regime, where the electrons form a harmonic crystal, T ∝ rs^(−3/2) and |W|/T ∝ rs^(1/2).

The laws rs⁻² for kinetic and rs⁻¹ for Coulomb energy hold for a state that is merely rescaled, such as the Fermi sea. Part (c) shows how the kinetic law changes when the state itself changes.

**Proof of the bounds**

The Fermi sea fills the lowest plane waves, so no state of N electrons has less kinetic energy. This gives T ≥ ts. The Fermi sea is also a trial state for the full problem, so T + W ≤ ts + ex. Subtracting T and using T ≥ ts gives W ≤ ex = −0.458/rs.

The lower bound on W comes from electrostatics. Let φ(r) be the potential of a unit charge, its periodic images and their neutralizing background, with zero average over the cube. It obeys

∇²φ = 4π/V − 4πδ(r), repeated periodically.

Near the origin write φ = 1/r + h(r). For point electrons, the total Coulomb energy is

NW(r₁,…,r_N) = Σ φ(rᵢ−rⱼ) over pairs + N h(0)/2,

where the last term is the energy of each electron with its own images.

Now replace each electron by a uniformly charged ball of radius rs. The energy of this smooth charge distribution is an integral of the squared electric field, so it cannot be negative. It remains to see how much the smearing can raise the energy.

Consider the average of φ over a ball centred at c. The function φ(r) − (2π/3V)|r−c|² has Laplacian −4πδ, which is nowhere positive, because the Laplacian of |r−c|² is 6. The average of such a function over the ball is at most its value at the centre. The mean of |r−c|² over the ball is 3rs²/5, so

average of φ ≤ φ(c) + (2π/3V)(3rs²/5) = φ(c) + 2πrs²/(5V).

Smearing both members of a pair applies this step twice, so the pair energy rises by at most 4πrs²/(5V). The same limit holds for h, whose Laplacian is 4π/V minus any image charges. There are N(N−1)/2 pairs and N self-terms with weight 1/2, in total N²/2. The largest possible rise from this source is

(N²/2) · 4πrs²/(5V) = N · 2πn rs²/5 = N · 3/(10rs),

where n = 3/(4πrs³) was used.

Each ball also has a self-energy from the 1/r part. The potential inside a unit-charged ball is (3rs² − s²)/(2rs³) at distance s from its centre: it has the correct constant Laplacian −3/rs³ and equals 1/rs at the surface. Its average over the ball is (3 − 3/5)/(2rs) = 6/(5rs), and half of this is the self-energy 3/(5rs). Therefore

0 ≤ smeared energy ≤ N [W(r₁,…,r_N) + 3/(10rs) + 3/(5rs)],

W(r₁,…,r_N) ≥ −0.9/rs.

This holds for every arrangement of the electrons, hence also for the quantum average W. Part (a) is proved. However well the electrons avoid one another, they cannot gain more than 0.9/rs each.

**The dense limit**

Dividing the largest allowed |W| by the smallest allowed T gives

|W|/T ≤ 0.9 rs/1.105,

which vanishes as rs → 0. For the opposite bound, use T ≤ ts + ex − W:

T ≤ 1.105/rs² − 0.458/rs + 0.9/rs = 1.105/rs² + 0.442/rs.

With |W| ≥ 0.458/rs this yields

|W|/T ≥ 0.458 rs/(1.105 + 0.442 rs).

Both bounds are proportional to rs at small rs. The bound on T also gives 1 ≤ T/ts ≤ 1 + 0.442 rs/1.105, so T/ts → 1. This proves (b).

The parametrized gas gives these values:

rs = 0.1: T/ts = 1.001, |W|/T = 0.043
rs = 1: T/ts = 1.033, |W|/T = 0.486
rs = 10: T/ts = 1.59, |W|/T = 4.03
rs = 100: T/ts = 5.10, |W|/T = 14.6

From rs = 0.1 to 1 the ratio |W|/T grows by a factor of about 11, slightly more than ten, because rs|W| increases by 16% and T/ts by only 3%. From rs = 10 to 100 it grows by 3.6. The free estimate |ex|/ts would reach 41 at rs = 100. The smaller value 14.6 does not mean that correlation is weak there. Electrons that avoid one another pay for it in kinetic energy, and T is five times its free value.

**The dilute limit**

When rs is large, the state can lower its energy by bringing W near its bound. A body-centred cubic lattice of point electrons has W = −0.896/rs, within half a percent of −0.9/rs. Localization costs zero-point energy, which can be estimated by letting one electron move while the others stay fixed.

Near its site, the moving electron's potential energy has Laplacian 4πn, produced by the background. Cubic symmetry makes the quadratic part isotropic, so for displacement u it is (4πn/6)u². Setting this equal to ω²u²/2 gives

ω² = 4πn/3 = 1/rs³.

The zero-point energy in three directions is 3ω/2 = 1.5 rs^(−3/2), half of it kinetic. The mean squared displacement is 3/(2ω) = 1.5 rs^(3/2). Compared with rs² this is 1.5 rs^(−1/2), which tends to zero, so the picture of localized electrons becomes consistent as rs grows.

In the real crystal the electrons vibrate together. This changes the coefficient but not the power: all force constants are second derivatives of Coulomb energies and scale as rs⁻³, so all frequencies scale as rs^(−3/2). In the harmonic regime,

E = −A/rs + B rs^(−3/2), with A and B positive constants.

The relation T = −d(rs E)/drs then gives

T = −d(−A + B rs^(−1/2))/drs = (B/2) rs^(−3/2).

To leading order W = −A/rs, and so

|W|/T = (2A/B) rs^(1/2).

This establishes (c) within the harmonic crystal. The potential energy dominates, and the particles sit where the potential places them. The Fermi sea is then the wrong starting state.

**Watching the state change**

Energy ratios do not show the wavefunction. Two electrons in a singlet state, in a periodic cube of edge L with background, are small enough to diagonalize. Here L³ = 2·4πrs³/3, so L = 2.031 rs. At zero total momentum the electrons have wavevectors k and −k. Their kinetic energy is 2·k²/2 = k², and different k are coupled by 4π/(L³|k−k′|²). Without interaction both electrons have k = 0. Let w₀ be the weight of this state in the interacting ground state.

The wavevectors are k = 2πm/L, with m an integer vector. First-order perturbation theory gives the amplitude as minus the coupling divided by the excitation energy:

c(m) = −[1/(πL m²)] / [4π²m²/L²] = −L/(4π³m⁴).

The coupling falls as 1/L but the excitation energy falls as 1/L², so mixing grows with L. Summing the squares,

1 − w₀ ≈ L² S/(16π⁶) = 0.00186 rs²,

where S = Σ|m|⁻⁸ = 6.95 over nonzero m. At rs = 0.1 this predicts 1.86×10⁻⁵; diagonalization gives 1.83×10⁻⁵. The weights at larger rs are

rs = 1: w₀ = 0.998
rs = 10: w₀ = 0.941
rs = 100: w₀ = 0.489
rs = 1000: w₀ = 0.086

In the dilute limit the electrons settle half a cube diagonal apart. The relative Hamiltonian there is p² + (4π/6L³)u² = p² + u²/(4rs³), apart from a constant. With reduced mass 1/2 the oscillator form is p² + ω²u²/4, so again ω² = 1/rs³. Only the relative motion is localized. The pair's zero-point energy 3ω/2 is therefore 0.75 rs^(−3/2) per electron, with kinetic half 0.375 rs^(−3/2). Diagonalization at rs = 1000 gives coefficients 0.749 and 0.374.

This pair shows how the state changes, not the bulk value of |W|/T, because its free kinetic energy is zero. Nor should w₀ be carried over to a large system: for M independent copies of the pair, the weight of the non-interacting state would be w₀^M, which depends on size.

**Where the tempting argument holds, and where the result stops**

In a classical plasma at fixed temperature the kinetic energy per particle is 3k_BT/2, whatever the density. The Coulomb scale 1/rs still grows on compression, so there the denser plasma is more strongly coupled. The trend reverses once kF²/2 greatly exceeds k_BT, because the exclusion principle then sets a kinetic energy that rises as rs⁻².

The dense limit must also stay non-relativistic. The ratio of kF to the speed of light is 0.14 at rs = 0.1 and grows as 1/rs. When it is no longer small, the kinetic energy k²/2 used here fails, and with it the rs⁻² law.

The numerical check that follows supplies the values quoted above.

What the check program prints

The Python program itself is not reproduced here. It printed:

```
ts*rs^2: formula 1.10495, plane-wave sum 1.10496 Ha
ex*rs: formula -0.45817, quadrature -0.45815 Ha
|ex|/ts divided by rs: 0.4146 (no unit)
rs where |ex| = ts: 2.412 bohr
lower bound on W*rs: -0.9000 Ha
bcc electrostatic energy*rs: -0.89593 Ha
kF/c at rs = 0.1: 0.1400 (no unit)
Bulk gas, Perdew-Wang 1992 correlation; energies in Ha
rs = 0.1 bohr: density 1.611e+33 m^-3
  ts 1.1050e+02, ex -4.5817e+00, ec -1.2088e-01 Ha
  T 1.1059e+02, W -4.7943e+00 Ha; T/ts 1.0008
  |ex|/ts 0.0415, |ec|/ts 0.00109, |W|/T 0.0434
  T 3.0092e+03, W -1.3046e+02 eV
rs = 1 bohr: density 1.611e+30 m^-3
  ts 1.1050e+00, ex -4.5817e-01, ec -5.9774e-02 Ha
  T 1.1417e+00, W -5.5466e-01 Ha; T/ts 1.0332
  |ex|/ts 0.4146, |ec|/ts 0.05410, |W|/T 0.4858
  T 3.1066e+01, W -1.5093e+01 eV
rs = 10 bohr: density 1.611e+27 m^-3
  ts 1.1050e-02, ex -4.5817e-02, ec -1.8572e-02 Ha
  T 1.7605e-02, W -7.0945e-02 Ha; T/ts 1.5933
  |ex|/ts 4.1465, |ec|/ts 1.68083, |W|/T 4.0297
  T 4.7906e-01, W -1.9305e+00 eV
rs = 100 bohr: density 1.611e+24 m^-3
  ts 1.1050e-04, ex -4.5817e-03, ec -3.1910e-03 Ha
  T 5.6317e-04, W -8.2253e-03 Ha; T/ts 5.0968
  |ex|/ts 41.4648, |ec|/ts 28.87907, |W|/T 14.6055
  T 1.5325e-02, W -2.2382e-01 eV
Two electrons in a periodic cube, 925 plane waves
cube edge/rs: 2.0310; sum of |n|^-8: 6.9455
rs = 0.1 bohr: w0 0.999982, rs^2*T 1.0531e-04 Ha, rs*W -0.70062 Ha
rs = 1 bohr: w0 0.998429, rs^2*T 8.7933e-03 Ha, rs*W -0.71702 Ha
rs = 10 bohr: w0 0.940724, rs^2*T 2.9106e-01 Ha, rs*W -0.78163 Ha
rs = 100 bohr: w0 0.488531, rs^2*T 2.9668e+00 Ha, rs*W -0.85435 Ha
rs = 1000 bohr: w0 0.085811, rs^2*T 1.1819e+01 Ha, rs*W -0.88406 Ha
(1-w0)/rs^2, perturbation theory: 1.8625e-03 bohr^-2
1-w0 at rs = 0.1, diagonalization: 1.8295e-05 (no unit)
T at rs = 10: state 2.910560e-03, virial 2.910561e-03 Ha
zero-point energy*rs^1.5 at rs = 1000: 0.7492 Ha
kinetic energy*rs^1.5 at rs = 1000: 0.3738 Ha
PASS
```
